# Baseline Errors in the Complete Analysis of Thermal Desorption Traces: verification in Python

```python
"""
Baseline errors in the complete analysis of thermal desorption traces.
Result under test: for baseline errors b_i(t) (recorded minus true rate),
the barrier fitted at equal apparent remaining coverage theta_p shifts by
    dE = -sum_i w_i * ( b_i/r_i - g_i*B_i )          (first order in b)
  x_i = 1/(kB*T_i), w_i = (x_i - mean x)/sum_j (x_j - mean x)^2
  r_i = true rate, B_i = integral of b_i from the reading time to the end
  g_i = d(ln r)/d(theta) at fixed temperature
Closely spaced traces, common constant b, heating rate beta:
    dE = -b*kB*T^2*(dr/dT)/r^2 - b*(dE/dtheta)*(t_end - t)
The shifts are obtained independently by integrating the kinetics, adding
a baseline to the signal and repeating the whole analysis numerically.
Units: eV, K, s, ML (monolayer).
"""
import math
import numpy as np
from scipy.constants import k as k_joule, e as e_charge
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

KB = k_joule / e_charge
BETA, T_START, T_END = 2.0, 500.0, 900.0
NU0, LNNU_SLOPE = 1.0e15, -1.0
E0, E_SLOPE = 2.5, -0.2
THETA0 = [0.25, 0.30, 0.40, 0.60, 1.00]


def make_trace(theta0, order=1, t_end_kelvin=T_END):
    """Integrate ln(theta) in time; return times and true desorption rate."""
    n_points = int(round((t_end_kelvin - T_START) / 0.1)) + 1
    t = np.linspace(0.0, (t_end_kelvin - T_START) / BETA, n_points)

    def log_k(time, u):
        # logarithm of rate/theta, with u = ln(theta)
        theta = np.exp(u)
        x = 1.0 / (KB * (T_START + BETA * time))
        return (math.log(NU0) + LNNU_SLOPE * theta + (order - 1) * u
                - (E0 + E_SLOPE * theta) * x)

    sol = solve_ivp(lambda s, u: -np.exp(log_k(s, u)), (0.0, t[-1]),
                    [math.log(theta0)], method="DOP853", t_eval=t,
                    rtol=1e-11, atol=1e-12, max_step=1.0)
    assert sol.success
    u = sol.y[0]
    return t, np.exp(u + log_k(t, u))


def read_point(t, signal, theta_p, known_theta0=None):
    """Time, signal and its time derivative at apparent coverage theta_p."""
    spline = CubicSpline(t, signal)
    area = spline.antiderivative()
    start = float(area(t[-1])) if known_theta0 is None else known_theta0
    t_read = brentq(lambda s: start - float(area(s)) - theta_p,
                    t[0], t[-1], xtol=1e-12)
    return t_read, float(spline(t_read)), float(spline(t_read, 1))


def analyse(traces, theta_p, baselines, known=None):
    """Fitted barrier, intercept and the points (time, rate, derivative)."""
    pts = np.array([read_point(t, r + b, theta_p,
                               None if known is None else known[i])
                    for i, ((t, r), b) in enumerate(zip(traces, baselines))])
    x = 1.0 / (KB * (T_START + BETA * pts[:, 0]))
    y = np.log(pts[:, 1])
    dx = x - x.mean()
    barrier = -np.sum(dx * y) / np.sum(dx**2)
    return barrier, y.mean() + barrier * x.mean(), pts


def ingredients(pts, theta_p, t_end, order=1):
    """x, regression weights w, coverage derivative g, remaining time tau."""
    x = 1.0 / (KB * (T_START + BETA * pts[:, 0]))
    dx = x - x.mean()
    g = order / theta_p + LNNU_SLOPE - E_SLOPE * x
    return x, dx / np.sum(dx**2), g, t_end - pts[:, 0]


def numerical_shift(traces, theta_p, shapes, step, known=None):
    """Central derivative of (barrier, intercept) with baseline amplitude."""
    up = analyse(traces, theta_p, [step * s for s in shapes], known)
    dn = analyse(traces, theta_p, [-step * s for s in shapes], known)
    return (up[0] - dn[0]) / (2 * step), (up[1] - dn[1]) / (2 * step)


traces = [make_trace(th) for th in THETA0]
N = len(traces)
ZERO, ONE = [0.0] * N, [1.0] * N
t_end = traces[0][0][-1]
theta_p, offset, step = 0.20, 1.0e-4, 2.0e-6

# Clean data must return the barrier and prefactor put into the kinetics.
E_clean, a_clean, pts = analyse(traces, theta_p, ZERO)
E_true = E0 + E_SLOPE * theta_p
assert abs(E_clean - E_true) < 1e-5
assert abs(a_clean - (math.log(NU0) + LNNU_SLOPE * theta_p
                      + math.log(theta_p))) < 2e-4
x, w, g, tau = ingredients(pts, theta_p, t_end)
r = pts[:, 1]
T_read = T_START + BETA * pts[:, 0]
kernel = 1.0 / r - g * tau
direct_scale = abs(np.sum(w / r))

# The coverage derivative can be recovered from the slope of each trace.
g_data = BETA / r * (E_clean / (KB * T_read**2) - pts[:, 2] / (r * BETA))
assert np.max(np.abs(g_data / g - 1)) < 1e-3

# Common offset: barrier and intercept.
lin = -np.sum(w * kernel)
num_E, num_a = numerical_shift(traces, theta_p, ONE, step)
assert abs(num_E - lin) < 1e-3 * direct_scale
assert abs(num_a - (kernel.mean() + x.mean() * lin)) \
    < 1e-3 * direct_scale * x.mean()

# Offset in one trace at a time, for two integration windows.
short = [(t[T_START + BETA * t <= 850.0 + 1e-9],
          rate[T_START + BETA * t <= 850.0 + 1e-9]) for t, rate in traces]
sigma_b = 2.0e-5
sigma_E = []
for family in (traces, short):
    p = analyse(family, theta_p, ZERO)[2]
    _, wf, gf, tauf = ingredients(p, theta_p, family[0][0][-1])
    single = -wf * (1.0 / p[:, 1] - gf * tauf)
    for i in range(N):
        shape = [1.0 if j == i else 0.0 for j in range(N)]
        found = numerical_shift(family, theta_p, shape, step)[0]
        assert abs(found - single[i]) < 1e-3 * np.max(np.abs(single))
    sigma_E.append(sigma_b * math.sqrt(np.sum(single**2)))
assert sigma_E[1] < sigma_E[0]

# Random independent offsets, complete analysis repeated for each draw.
rng = np.random.default_rng(7)
draws = [analyse(traces, theta_p, rng.normal(0.0, sigma_b, N))[0]
         for _ in range(600)]
sigma_mc = float(np.std(draws, ddof=1))
assert abs(sigma_mc / sigma_E[0] - 1) < 0.12  # about four sampling errors

# Baseline drifting linearly in time.
drift_formula = -np.sum(w * (pts[:, 0] / r
                             - g * (t_end**2 - pts[:, 0]**2) / 2))
drift_num = numerical_shift(traces, theta_p, [t for t, _ in traces], 1e-8)[0]
assert abs(drift_num - drift_formula) < 1e-3 * direct_scale * t_end

# Forward integration from known initial coverage only relabels coverage.
num_forward = numerical_shift(traces, theta_p, ONE, step, THETA0)[0]
assert abs((num_E - num_forward) + E_SLOPE * t_end) < 1e-3 * direct_scale

# The neglected remainder must be quadratic in the offset.
rem = [analyse(traces, theta_p, [b] * N)[0] - E_clean - lin * b
       for b in (2e-5, 1e-5)]
remainder_power = math.log2(abs(rem[0] / rem[1]))
assert abs(remainder_power - 2) < 0.15

# Second-order kinetics; longer window because the tail decays slowly.
second = [make_trace(th, 2, 1100.0) for th in THETA0]
E2, _, p2 = analyse(second, theta_p, ZERO)
assert abs(E2 - E_true) < 1e-4
_, w2, g2, tau2 = ingredients(p2, theta_p, second[0][0][-1], 2)
lin2 = -np.sum(w2 * (1.0 / p2[:, 1] - g2 * tau2))
num2 = numerical_shift(second, theta_p, ONE, step)[0]
assert abs(num2 - lin2) < 2e-3 * abs(np.sum(w2 / p2[:, 1]))


# Local rule from pairs of nearly equal initial coverages.
def trace_slope(theta0):
    t, rate = make_trace(theta0)
    return read_point(t, rate, theta_p)[2]


theta0_peak = brentq(trace_slope, 0.25, 1.0, xtol=1e-8)
local_rows = []
for centre in (0.25, theta0_peak, 1.0):
    t, rate = make_trace(centre)
    t_c, r_c, slope_c = read_point(t, rate, theta_p)
    T_c = T_START + BETA * t_c
    slope_term = -KB * T_c**2 * (slope_c / BETA) / r_c**2
    relabel = -E_SLOPE * (t_end - t_c)
    pair = [make_trace(centre * f) for f in (0.996, 1.004)]
    found = numerical_shift(pair, theta_p, [1.0, 1.0], 5e-6)[0]
    assert abs(found - slope_term - relabel) < 2e-3 * E_true / r_c
    peak_T = T_START + BETA * t[np.argmax(rate)]
    local_rows.append((centre, T_c, peak_T, slope_term, relabel, found))
assert local_rows[0][3] < 0 < local_rows[2][3]

# False coverage dependence produced by one common offset.
profile = []
for th in (0.05, 0.10, 0.15, 0.20):
    clean, _, p = analyse(traces, th, ZERO)
    assert abs(clean - (E0 + E_SLOPE * th)) < 1e-4
    _, wt, gt, taut = ingredients(p, th, t_end)
    coefficient = -np.sum(wt * (1.0 / p[:, 1] - gt * taut))
    check = numerical_shift(traces, th, ONE, step)[0]
    scale = np.sum(np.abs(wt) / p[:, 1])
    assert abs(check - coefficient) < 2e-3 * scale
    shifted = analyse(traces, th, [offset] * N)[0]
    profile.append((th, clean, shifted, 1e3 * coefficient * offset,
                    1e3 * (shifted - clean)))
assert profile[0][4] > 0 > profile[-1][4]

E_off, a_off, _ = analyse(traces, theta_p, [offset] * N)
peak_rate = traces[-1][1].max()
print(f"E at zero coverage {E0} eV, dE/dtheta {E_SLOPE} eV/ML")
print(f"nu at zero coverage {NU0:.1e} 1/s, dln(nu)/dtheta {LNNU_SLOPE} 1/ML")
print(f"heating rate {BETA} K/s, window {T_START:.0f} to {T_END:.0f} K,"
      f" duration {t_end:.0f} s")
print(f"offset b {offset:.1e} ML/s = {100*offset/peak_rate:.2f} % of")
print(f"  peak rate {peak_rate:.5f} ML/s of the 1 ML trace")
print(f"Points at remaining coverage {theta_p} ML, without offset:")
print("theta0/ML  T/K  x/(1/eV)  r/(ML/s)  tau/s  g/(1/ML)  w/eV")
for i in range(N):
    print(f"{THETA0[i]:.2f} {T_read[i]:.2f} {x[i]:.4f} {r[i]:.6f}"
          f" {tau[i]:.2f} {g[i]:.3f} {w[i]:.4f}")
print("theta0/ML, b/r, -g*B, sum epsilon (dimensionless):")
for i in range(N):
    print(f"{THETA0[i]:.2f} {offset/r[i]:.5f} {-g[i]*tau[i]*offset:.5f}"
          f" {kernel[i]*offset:.5f}")
print(f"barrier, clean data {E_clean:.5f} eV; with offset {E_off:.5f} eV")
print(f"rate part of dE {-1e3*offset*np.sum(w/r):.2f} meV")
print(f"coverage part of dE {1e3*offset*np.sum(w*g*tau):.2f} meV")
print(f"  of which relabelling at mean tau"
      f" {-1e3*offset*E_SLOPE*tau.mean():.2f} meV")
print(f"dE first order {1e3*lin*offset:.2f} meV,"
      f" full analysis {1e3*(E_off-E_clean):.2f} meV")
print(f"dE/db formula {lin:.3f}, numerical {num_E:.3f} eV s/ML")
print(f"dE/db forward integration {num_forward:.3f} eV s/ML")
print(f"fitted prefactor multiplied by {math.exp(a_off-a_clean):.4f}")
print(f"power of b in neglected remainder {remainder_power:.3f}")
print(f"second-order kinetics dE/db formula {lin2:.3f},"
      f" numerical {num2:.3f} eV s/ML")
print("Profile: theta/ML, E clean/eV, E offset/eV, dE linear, full/meV")
for row in profile:
    print("%.2f %.5f %.5f %.2f %.2f" % row)
print("Local rule: theta0/ML, T read/K, T peak/K, then in eV s/ML")
print("  slope term, relabelling term, numerical total")
for row in local_rows:
    print("%.4f %.2f %.1f %.3f %.3f %.3f" % row)
print(f"independent offsets, sigma_b {sigma_b:.1e} ML/s:")
print(f"sigma_E to 900 K: formula {1e3*sigma_E[0]:.2f} meV,"
      f" 600 random draws {1e3*sigma_mc:.2f} meV")
print(f"sigma_E to 850 K: formula {1e3*sigma_E[1]:.2f} meV")
print("all good")
```

Running it gives:

```
E at zero coverage 2.5 eV, dE/dtheta -0.2 eV/ML
nu at zero coverage 1.0e+15 1/s, dln(nu)/dtheta -1.0 1/ML
heating rate 2.0 K/s, window 500 to 900 K, duration 200 s
offset b 1.0e-04 ML/s = 0.43 % of
  peak rate 0.02322 ML/s of the 1 ML trace
Points at remaining coverage 0.2 ML, without offset:
theta0/ML  T/K  x/(1/eV)  r/(ML/s)  tau/s  g/(1/ML)  w/eV
0.25 748.76 15.4984 0.004531 75.62 7.100 1.5310
0.30 759.18 15.2856 0.007649 70.41 7.057 0.5685
0.40 767.98 15.1105 0.011766 66.01 7.022 -0.2234
0.60 774.35 14.9862 0.015975 62.83 6.997 -0.7858
1.00 777.84 14.9189 0.018852 61.08 6.984 -1.0903
theta0/ML, b/r, -g*B, sum epsilon (dimensionless):
0.25 0.02207 -0.05369 -0.03162
0.30 0.01307 -0.04969 -0.03662
0.40 0.00850 -0.04635 -0.03786
0.60 0.00626 -0.04396 -0.03770
1.00 0.00530 -0.04266 -0.03735
barrier, clean data 2.46000 eV; with offset 2.45265 eV
rate part of dE -28.62 meV
coverage part of dE 19.04 meV
  of which relabelling at mean tau 1.34 meV
dE first order -9.58 meV, full analysis -7.35 meV
dE/db formula -95.803, numerical -95.805 eV s/ML
dE/db forward integration -135.805 eV s/ML
fitted prefactor multiplied by 0.8624
power of b in neglected remainder 1.979
second-order kinetics dE/db formula -51.551, numerical -51.578 eV s/ML
Profile: theta/ML, E clean/eV, E offset/eV, dE linear, full/meV
0.05 2.49000 2.52337 29.16 33.37
0.10 2.48000 2.49022 9.00 10.22
0.15 2.47000 2.47149 0.50 1.49
0.20 2.46000 2.45265 -9.58 -7.35
Local rule: theta0/ML, T read/K, T peak/K, then in eV s/ML
  slope term, relabelling term, numerical total
0.2500 748.76 778.2 -371.370 15.124 -356.405
0.4716 771.13 771.1 -0.000 12.887 12.884
1.0000 777.84 753.6 51.571 12.216 63.782
independent offsets, sigma_b 2.0e-05 ML/s:
sigma_E to 900 K: formula 14.68 meV, 600 random draws 14.34 meV
sigma_E to 850 K: formula 7.24 meV
all good
```
